Dear Ines,

Your closed loop circulates 2-propanol vapour over alumina films on silicon wafers, where it dehydrates to propene and water. Write S for the vapour, C for an empty surface site, SC for an occupied one and P for the products, and take

$$\mathrm{S}+\mathrm{C}\;\underset{k_{-1}}{\overset{k_1}{\rightleftharpoons}}\;\mathrm{SC}\;\xrightarrow{k_2}\;\mathrm{P}+\mathrm{C}.$$

The premises are mass-action rates, identical sites, products that do not readsorb, constant temperature and volume, and gas of uniform composition. All concentrations, those of the sites included, are amounts per loop volume. Initially $S=S_0$ and every site is empty. The total site concentration is $C_0$, and $X$ stands for $[\mathrm{SC}]$. I take $k_1,k_2>0$ and $k_{-1}\ge 0$, and abbreviate

$$K_M=\frac{k_{-1}+k_2}{k_1},\qquad K=\frac{k_{-1}}{k_1},\qquad \varepsilon=\frac{C_0}{S_0+K_M},\qquad \lambda=k_1(S_0+K_M).$$

The six problems below lead from the rate equations to a prediction for your pressure gauge, with a bound on its error.

## Problem 1. Where does the small parameter come from?

*Write the rate equations and scale them so that each variable is of order one in the initial stage.*

**Solution.** Sites are conserved, so $[\mathrm C]=C_0-X$. A prime denotes $d/dt$:

$$S'=-k_1S(C_0-X)+k_{-1}X,\qquad X'=k_1S(C_0-X)-(k_{-1}+k_2)X. \tag{1}$$

If $S$ stayed at $S_0$, then $X'=0$ would give the plateau

$$X_*=\frac{C_0S_0}{S_0+K_M}.$$

Put $s=S/S_0$, $x=X/X_*$ and $\theta=\lambda t$, and define the fractions

$$a=\frac{S_0}{S_0+K_M},\qquad b=\frac{K}{S_0+K_M},\qquad g=1-a-b=\frac{k_2}{\lambda}.$$

Dividing the first equation of (1) by $\lambda S_0$ and the second by $\lambda X_*$ gives

$$\frac{ds}{d\theta}=\varepsilon\,[-s+(as+b)x],\qquad \frac{dx}{d\theta}=s-(as+1-a)x. \tag{2}$$

The factor $\varepsilon$ stands in front of the whole gas equation and nowhere else. For small $\varepsilon$ the coverage therefore relaxes while the gas hardly changes. Since $\varepsilon<C_0/S_0$ and $\varepsilon<C_0/K_M$, it is enough that the sites are few compared with either $S_0$ or $K_M$.

## Problem 2. What happens while the sites fill?

*Let $\varepsilon\to0$ at fixed $\theta$, $a$ and $b$. Find the coverage, and the first change in the gas.*

**Solution.** At leading order (2) gives $ds/d\theta=0$, so $s=1$. Then $dx/d\theta=1-x$ with $x(0)=0$, hence $x=1-e^{-\theta}$. In your variables the inner layer is

$$X_{\rm in}=\frac{C_0S_0}{S_0+K_M}\left(1-e^{-k_1(S_0+K_M)t}\right),\qquad S_{\rm in}=S_0. \tag{3}$$

For the gas at next order write $s=1+\varepsilon s_1$ and insert the leading solution on the right of (2):

$$\frac{ds_1}{d\theta}=-1+(a+b)(1-e^{-\theta}).$$

With $a+b=1-g$ and $s_1(0)=0$, integration gives

$$s_1=-g\theta-(1-g)(1-e^{-\theta}). \tag{4}$$

The first term is steady consumption. The second saturates at $-(1-g)$. To first order in $\varepsilon$, the straight line that the gas follows after the layer thus extrapolates back to $S_0[1-\varepsilon(1-g)]$ at $t=0$, not to $S_0$.

## Problem 3. What happens afterwards, and how do the pieces join?

*Find the leading outer solution, fix its constant by matching, and build one formula for all times.*

**Solution.** Consumption acts over $\theta\sim1/\varepsilon$, so use $\tau=\varepsilon\theta$. Equations (2) become

$$\frac{ds}{d\tau}=-s+(as+b)x,\qquad \varepsilon\frac{dx}{d\tau}=s-(as+1-a)x.$$

For $\varepsilon\to0$ at fixed $\tau$ the second equation is algebraic, with $x=s/(as+1-a)$. The first then gives

$$\frac{ds}{d\tau}=-\frac{g\,s}{as+1-a}.$$

Back in dimensional form, with $S_q$ for the outer gas concentration,

$$S_q'=-\frac{k_2C_0S_q}{S_q+K_M}. \tag{5}$$

The initial value of $S_q$ is still free. Leading-order matching requires the inner solution for $\theta\to\infty$ to equal the outer one for $\tau\to0$. The inner gas limit is $s=1$, so $S_q(0)=S_0$. The outer coverage then starts at $x=1$, which is also the inner limit. Separating variables in (5) yields

$$S_0-S_q+K_M\ln\frac{S_0}{S_q}=k_2C_0t. \tag{6}$$

Dividing by $K_M$ and exponentiating solves this for $S_q$ through the Lambert function, defined by $W(z)e^{W(z)}=z$:

$$S_q=K_M\,W\!\left(\frac{S_0}{K_M}\exp\frac{S_0-k_2C_0t}{K_M}\right). \tag{7}$$

The composite is inner plus outer minus their common limit. That limit is $S_0$ for the gas and $X_*$ for the occupied sites, so

$$S_c=S_q,\qquad X_c=\frac{C_0S_q}{S_q+K_M}-\frac{C_0S_0}{S_0+K_M}\,e^{-\lambda t}. \tag{8}$$

## Problem 4. How wrong can the gas curve be?

*Bound $S-S_q$ for all $t>0$, without assuming that $\varepsilon$ is small.*

**Solution.** First confine the trajectory. Equation (1) can be written

$$S'=-k_1(S+K)\left(\frac{C_0S}{S+K}-X\right).$$

Consider the region $S>0$, $0<X<C_0S/(S+K)$. The solution enters it at once, because $X'(0)=k_1C_0S_0>0$. It cannot leave through $X=0$, where $X'=k_1C_0S>0$. On the upper edge $S'=0$ and $X'=-k_2X<0$, which points back inside. Inside, $S'\ge-k_1C_0S$, so $S\ge S_0e^{-k_1C_0t}$ stays positive. Hence for $t>0$

$$S'<0,\qquad 0<X<\frac{C_0S}{S+K}. \tag{9}$$

Next, eliminate $X$ between $S'+X'=-k_2X$ and $X'=k_1C_0S-k_1(S+K_M)X$. With $K_M-k_2/k_1=K$ the result is

$$-\left(1+\frac{K_M}{S}\right)S'=k_2C_0+\left(1+\frac{K}{S}\right)X'. \tag{10}$$

Define $G(S)=S_0-S+K_M\ln(S_0/S)$ and integrate (10) from 0 to $t$:

$$G(S)=k_2C_0t+J,\qquad J=\int_0^t\left(1+\frac KS\right)X'\,dt'.$$

The outer solution obeys the same relation with $J=0$, so $J$ carries the entire error. Integration by parts gives

$$J=\left(1+\frac KS\right)X-K\int_0^t\frac{X\,(-S')}{S^2}\,dt'.$$

By (9) the first term lies between 0 and $C_0$. By (9) again, the subtracted term is nonnegative and at most

$$C_0\int_S^{S_0}\frac{K\,du}{u(u+K)}=C_0\ln\frac{S_0(S+K)}{S(S_0+K)}\le C_0\ln\frac1w,\qquad w=\frac{S(S_0+K_M)}{S_0(S+K_M)}.$$

The inequality holds because $(S+K)/(S_0+K)$ rises with $K$, and $K<K_M$. Therefore

$$-C_0\ln\frac1w<J<C_0. \tag{11}$$

Now turn $J=G(S)-G(S_q)$ into a concentration.

- If $S<S_q$, then $J=\int_S^{S_q}(1+K_M/u)\,du\ge(1+K_M/S_0)(S_q-S)$. With $J<C_0$ this gives $S_q-S<\varepsilon S_0$.
- If $S>S_q$, then $-J\ge(1+K_M/S)(S-S_q)$. With (11) this gives $S-S_q<\varepsilon S_0\,w\ln(1/w)$, and $w\ln(1/w)$ has the maximum $1/e$.

Together,

$$-\varepsilon<\frac{S-S_q}{S_0}<\frac{\varepsilon}{e}\qquad\text{for all }t>0. \tag{12}$$

This is why $\varepsilon$ is the validity parameter for the gas curve: it bounds the error as a fraction of $S_0$, whatever the rate constants.

The same inequality bounds the clock. Let $t_q=G(S)/(k_2C_0)$ be the time at which (6) predicts a given $S$. The true time is $t=t_q-J/(k_2C_0)$, so

$$t_q-\frac1{k_2}<t<t_q+\frac1{k_2}\ln\frac1w. \tag{13}$$

## Problem 5. How wrong can the coverage be?

*Show that $X_c$ in (8) has an error of order $\varepsilon$ uniformly in time when $S_0/K_M$ is fixed.*

**Solution.** Let $E=(X-X_c)/C_0$, $q(S)=S/(S+K_M)$ and $q_0=q(S_0)$. Substituting (8) into (1) gives $E(0)=0$ and

$$E'=-k_1(S+K_M)E+\frac{k_1K_M(S-S_q)}{S_q+K_M}-k_1(S_0-S)q_0e^{-\lambda t}-\frac{d}{dt}q(S_q). \tag{14}$$

This has the form $E'=-\alpha(t)E+f(t)$ with $\alpha=k_1(S+K_M)>0$. If $|f|\le m\alpha$ for a constant $m$, the integrating factor gives $|E|\le m\left(1-e^{-\int\alpha\,dt}\right)\le m$. So divide each source term by $\alpha$ and bound it.

1. By (12), the first is at most $K_M\,\varepsilon S_0/[(S_q+K_M)(S+K_M)]\le\varepsilon S_0/K_M$.
2. From $-S'\le k_1C_0S_0$ we have $S_0-S\le k_1C_0S_0t$. Since $te^{-\lambda t}\le1/(e\lambda)$, $k_1C_0/\lambda=\varepsilon$ and $q_0<1$, the second is at most $\varepsilon S_0/(eK_M)$.
3. By (5), $|dq(S_q)/dt|=k_2C_0\,q(S_q)K_M/(S_q+K_M)^2$. With $k_2/k_1\le K_M$ and $q(S_q)\le q_0$, the third is at most $C_0q_0/K_M=\varepsilon S_0/K_M$.

Adding them and dividing by the plateau $X_*=C_0q_0$,

$$\frac{|X-X_c|}{X_*}\le\left(2+\frac1e\right)\frac{C_0}{K_M}=\left(2+\frac1e\right)\left(1+\frac{S_0}{K_M}\right)\varepsilon. \tag{15}$$

So the composite is uniformly valid with an error of order $\varepsilon$, provided $S_0/K_M$ is held fixed. The gas bound (12) needs no such proviso.

## Problem 6. Your loop

*The loop holds 10 wafers of diameter 300 mm, coated with alumina on both faces, in 0.01 m³ at 500 K. The initial 2-propanol pressure is 20 Pa. How long is the layer, what should the gauge for 2-propanol read after 600 s, when is half the vapour gone, and how many wafers keep $\varepsilon$ below 0.05?*

**Solution.** This is a model of your loop, with assumed kinetics: a site density of 1 nm⁻², $k_1=$ 10 m³ mol⁻¹ s⁻¹, $k_{-1}=$ 0.02 s⁻¹ and $k_2=$ 0.03 s⁻¹. The ideal gas law converts pressure to concentration, $S=p/(RT)$. Edges of the wafers are left out of the area.

| Quantity | Value |
|---|---|
| $S_0$ | 0.00481 mol m⁻³ |
| $C_0$ | 2.35 × 10⁻⁴ mol m⁻³ |
| $K_M$ | 0.00500 mol m⁻³ |
| $\varepsilon$ | 0.0239 |
| layer time $1/\lambda$ | 10.2 s |
| plateau coverage $X_*/C_0$ | 0.490 |

**The layer.** Coverage approaches its plateau with the time constant $1/\lambda$ in the table. By (4), the pressure line after the layer extrapolates to 19.7 Pa at $t=0$, to first order in $\varepsilon$. The shortfall from 20 Pa is a start-up effect of the sites, so do not book it as a leak.

**The gauge.** At 600 s equation (7) gives 12.4 Pa. The bound (12) places the solution of the full rate equations between 11.9 and 12.6 Pa.

**The half-time.** Setting $S=S_0/2$ in (6) gives

$$t_q=\frac{S_0/2+K_M\ln2}{k_2C_0},$$

which is 834 s. By (13) the half-time of the full equations lies between 800 and 847 s.

**The coverage.** At 20 s the layer term still counts. The composite (8) gives an occupied fraction of 0.418, and (15) bounds its error by 0.0545.

**The load.** $C_0$ is proportional to the number of wafers, while $S_0$ and $K_M$ do not depend on it. At the same filling pressure, $\varepsilon$ stays below 0.05 for up to 20 wafers. Equation (12) then guarantees that the outer curve misses the 2-propanol pressure by less than 1.00 Pa throughout the run.